# Abelian gradient flow: the flowed action density as a running coupling: verification in Python

```python
"""Abelian gradient flow: dB_mu/dt = d_nu G_nu_mu, B(0)=A, E = G_mu_nu^2/4.
Action F^2/(4 e^2) in four Euclidean dimensions (charge absorbed in A).
Result under test: t^2<E> = 3 e^2/(128 pi^2) without fermion loops, and with
N_f massless fermions, MS-bar coupling e(mu):
 t^2<E> = 3 e(mu)^2/(128 pi^2) * {1 + N_f e^2/(12 pi^2) [c - ln(8 t mu^2)]},
 c = 2 ln 2 - gamma_E - 2/3.
Symbols: t flow time, mu_t = 1/sqrt(8t), m fermion mass, P(p) one-loop
on-shell subtracted vacuum polarization: 1/e_eff^2(p) = 1/e^2 - P(p).
"""
import itertools
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import gamma

pi = np.pi
leading = 3 / (128 * pi**2)
c_flow = 2 * np.log(2) - np.euler_gamma - 2 / 3

# --- Flowed propagator for one momentum, arbitrary gauge and damping term
rng = np.random.default_rng(3)
p_vec = rng.normal(size=4)
p_sq = p_vec @ p_vec
pp = np.outer(p_vec, p_vec)
t_test = 0.17
for gauge_xi, damping in [(0.0, 0.0), (1.0, 0.0), (2.7, 0.8)]:
    flow = expm(-t_test * (p_sq * np.eye(4) - pp + damping * pp))
    prop = (np.eye(4) - pp / p_sq) / p_sq + gauge_xi * pp / p_sq**2
    flowed = flow @ prop @ flow.T
    density = 0.5 * (p_sq * np.trace(flowed) - p_vec @ flowed @ p_vec)
    assert abs(density - 1.5 * np.exp(-2 * t_test * p_sq)) < 1e-12

# --- Mean square radius of the four-dimensional heat kernel
kernel = lambda r: np.exp(-r**2 / (4 * t_test)) / (4 * pi * t_test)**2
radius_sq = quad(lambda r: 2 * pi**2 * r**5 * kernel(r), 0, 12)[0]
assert abs(radius_sq / (8 * t_test) - 1) < 1e-8

# --- Continuum leading order by radial quadrature
radial = quad(lambda p: p**3 * np.exp(-2 * t_test * p**2), 0, 20)[0]
lead_quad = t_test**2 * 1.5 * 2 * pi**2 / (2 * pi)**4 * radial
assert abs(lead_quad / leading - 1) < 1e-8

# --- Position-space lattice: plaquettes from links; the pseudo-inverse of the
# action is the Landau-gauge propagator, and <E> is gauge independent
size = 4
sites = list(itertools.product(range(size), repeat=4))
index = {s: i for i, s in enumerate(sites)}
volume = len(sites)


def link(site, direction):
    return 4 * index[site] + direction


def shifted(site, direction):
    s = list(site)
    s[direction] = (s[direction] + 1) % size
    return tuple(s)


curl = np.zeros((6 * volume, 4 * volume))
row = 0
for s in sites:
    for a, b in itertools.combinations(range(4), 2):
        curl[row, link(s, a)] += 1
        curl[row, link(shifted(s, a), b)] += 1
        curl[row, link(shifted(s, b), a)] -= 1
        curl[row, link(s, b)] -= 1
        row += 1
action = curl.T @ curl
t_lat = 0.3
smear = expm(-t_lat * action)
covariance = smear @ np.linalg.pinv(action, rcond=1e-10, hermitian=True) @ smear
lattice_direct = 0.5 * np.sum((curl @ covariance) * curl) / volume
k_hat = 2 - 2 * np.cos(2 * pi * np.arange(size) / size)
mode_sum = np.sum(np.exp(-2 * t_lat * k_hat))**4 - 1
lattice_modes = 1.5 * mode_sum / volume
assert abs(lattice_direct / lattice_modes - 1) < 1e-8


def large_lattice_ratio(t, n=400):
    k2 = 2 - 2 * np.cos(2 * pi * np.arange(n) / n)
    total = np.mean(np.exp(-2 * t * k2))**4 - 1.0 / n**4
    return t**2 * 1.5 * total / leading


lattice_ratios = {t: large_lattice_ratio(t) for t in (1, 4, 16)}
assert abs((lattice_ratios[16] - 1) * 8 * 16 - 1) < 0.02


# --- Vacuum polarization: closed D-dimensional form and on-shell form
def vac_pol(dim, p, m):
    eps = 2 - mp.mpf(dim) / 2
    integral = mp.quad(lambda z: z * (1 - z)
                       * (m**2 + z * (1 - z) * p**2)**(-eps), [0, 0.5, 1])
    return 8 * mp.gamma(eps) / (4 * mp.pi)**(mp.mpf(dim) / 2) * integral


z_nodes, z_weights = np.polynomial.legendre.leggauss(200)
z_nodes, z_weights = (z_nodes + 1) / 2, z_weights / 2
zz = z_nodes * (1 - z_nodes)


def pol_onshell(y):
    """P as a function of y = p^2/m^2."""
    return np.sum(z_weights * zz * np.log1p(zz * y)) / (2 * pi**2)


def loop_integral(dim, p, m, order):
    """Loop of two Dirac propagators with its Taylor terms in p removed.

    Both vertices are transverse to p. The trace is evaluated explicitly and
    the loop momentum is integrated numerically without Feynman parameters.
    """
    u, wu = np.polynomial.legendre.leggauss(140)
    u, wu = (u + 1) / 2, wu / 2
    k = (u / (1 - u))[:, None]
    wk = (wu / (1 - u)**2)[:, None]
    v, wv = np.polynomial.legendre.leggauss(80)
    theta, wt = (pi * (v + 1) / 2)[None, :], (pi * wv / 2)[None, :]
    kp = k * p * np.cos(theta)
    k1_sq = k**2 * np.sin(theta)**2 / (dim - 1)
    a = k**2 + m**2
    n0, n1 = 4 * (a - 2 * k1_sq), 4 * kp
    f = (n0 + n1) / (a + 2 * kp + p**2)
    f = f - n0 / a - (n1 / a - 2 * kp * n0 / a**2)
    if order == 2:
        f = f - (n0 * (4 * kp**2 / a**3 - p**2 / a**2) - 2 * n1 * kp / a**2)
    solid = 2 * pi**((dim - 1) / 2) / gamma((dim - 1) / 2)
    measure = solid * k**(dim - 1) * np.sin(theta)**(dim - 2)
    return np.sum(wk * wt * measure * f / a) / (2 * pi)**dim


p_loop = 3.0
loop4 = loop_integral(4, p_loop, 1.0, 2) / p_loop**2
formula4 = pol_onshell(p_loop**2)
assert abs(loop4 / formula4 - 1) < 1e-5
loop3 = -loop_integral(3, p_loop, 1.0, 1) / p_loop**2
formula3 = float(vac_pol(3, p_loop, 1))
assert abs(loop3 / formula3 - 1) < 1e-5

# --- Dimensional regularization of the flowed density at order e^4
mp.mp.dps = 30
eps = mp.mpf(10)**(-6)
dim_eps = 4 - 2 * eps
t_dr, mu_dr = mp.mpf('0.4'), mp.mpf('1.3')
weight = lambda p: p**(dim_eps - 1) * mp.exp(-2 * t_dr * p**2)
cuts = [0, 1, 3, 12]
average = (mp.quad(lambda p: weight(p) * p**(-2 * eps), cuts)
           / mp.quad(weight, cuts))
pole = 1 / (12 * mp.pi**2 * eps)
bare = ((mu_dr**2 * mp.exp(mp.euler) / (4 * mp.pi))**eps
        * vac_pol(dim_eps, mp.mpf(1), 0) * average)
factor_d = ((dim_eps - 1) / 2 * (8 * mp.pi * t_dr)**(-dim_eps / 2)
            * t_dr**2 / leading)
finite_dr = float(12 * mp.pi**2 * factor_d * (pole - bare))
finite_formula = c_flow - np.log(8 * float(t_dr) * float(mu_dr)**2)
assert abs(finite_dr - finite_formula) < 1e-4


# --- Residual dependence on mu must fall as e^6 under one-loop running
def truncated(e_sq, mu_ratio):
    """Flow coupling from e^2 given at mu_t, evaluated at mu = ratio*mu_t."""
    log = np.log(mu_ratio**2)
    run = e_sq / (1 - e_sq * log / (12 * pi**2))
    return run * (1 + run * (c_flow - log) / (12 * pi**2))


def spread(e_sq):
    return truncated(e_sq, 2.0) - truncated(e_sq, 1.0)


mu_scaling = spread(0.1) / spread(0.05)
assert abs(mu_scaling - 8) < 0.1

# --- Electron-only QED
alpha = constants.alpha
e_sq = 4 * pi * alpha
a_loop = e_sq / (12 * pi**2)


def flow_average(function, ratio):
    """Average over x exp(-x), p^2/m^2 = 4 x (mu_t/m)^2."""
    return quad(lambda x: x * np.exp(-x) * function(4 * x * ratio**2),
                0, 60, points=[0.1, 1, 5, 15], limit=300,
                epsabs=1e-13, epsrel=1e-10)[0]


def mean_log(ratio):
    return 12 * pi**2 * flow_average(pol_onshell, ratio)


def flow_coupling(ratio):
    return flow_average(lambda y: e_sq / (1 - e_sq * pol_onshell(y)), ratio)


table = []
for ratio in (0.01, 0.1, 1.0, 10.0, 100.0, 1000.0):
    step = 0.02
    slope = (mean_log(ratio * np.exp(step)) - mean_log(ratio * np.exp(-step))
             ) / (4 * step)
    g_sq = flow_coupling(ratio)
    table.append((ratio, mean_log(ratio), slope, leading * g_sq, 4 * pi / g_sq))
assert abs(table[0][1] / (1.6 * 0.01**2) - 1) < 1e-3
assert abs(table[-1][1] - np.log(1000.0**2) - c_flow) < 1e-4
assert table[0][2] < 1e-3 and abs(table[-1][2] - 1) < 1e-3

ratio_high = 1000.0
e_ms = e_sq / (1 - a_loop * np.log(ratio_high**2))
e_flow = flow_coupling(ratio_high)
with_c = e_ms * (1 + e_ms * c_flow / (12 * pi**2))
gap_plain = e_flow / e_ms - 1
gap_with_c = e_flow / with_c - 1
assert abs(gap_with_c) < 2e-6 and abs(gap_with_c) < 0.05 * abs(gap_plain)
landau_log10 = (1 / a_loop + 5 / 3) / (2 * np.log(10))
compton_fm = constants.hbar / (constants.m_e * constants.c) * 1e15
mass_mev = constants.m_e * constants.c**2 / constants.e / 1e6

print(f"3/(128 pi^2) (dimensionless): {leading:.8f}")
print(f"same from radial quadrature: {lead_quad:.8f}")
print(f"heat kernel <r^2>/t (dimensionless): {radius_sq / t_test:.6f}")
print(f"4^4 lattice, t=0.3 a^2, <E>/e^2 from links (a^-4): {lattice_direct:.8f}")
print(f"same from three modes per momentum (a^-4): {lattice_modes:.8f}")
for t, value in lattice_ratios.items():
    print(f"400^4 lattice / continuum at t={t} a^2: {value:.6f}")
print(f"P at p=3m, D=4, direct loop: {loop4:.8f}")
print(f"P at p=3m, D=4, formula: {formula4:.8f}")
print(f"Pi at p=3m, D=3, direct loop (1/m): {loop3:.8f}")
print(f"Pi at p=3m, D=3, formula (1/m): {formula3:.8f}")
print(f"constant c: {c_flow:.6f}")
print(f"dim. reg. bracket, t=0.4, mu=1.3: {finite_dr:.6f}")
print(f"c - ln(8 t mu^2), same t and mu: {finite_formula:.6f}")
print(f"scale absorbing c, mu*sqrt(8t): {np.exp(c_flow / 2):.5f}")
print(f"mu-spread ratio, e^2=0.1 over e^2=0.05: {mu_scaling:.4f}")
print(f"inverse fine-structure constant: {1 / alpha:.6f}")
print(f"e^2: {e_sq:.8f}")
print(f"e^2/(12 pi^2): {a_loop:.6e}")
print(f"3 e^2/(128 pi^2), on-shell e: {leading * e_sq:.8e}")
print("columns: mu_t/m, 12pi^2<P>, slope per ln mu_t^2, t^2<E>, 1/alpha_flow")
for r, lg, sl, dens, inv in table:
    print(f"{r:8.2f} {lg:12.6f} {sl:10.6f} {dens:.8e} {inv:.6f}")
print(f"electron mass (MeV): {mass_mev:.6f}")
print(f"mu_t = 1000 m (MeV): {1000 * mass_mev:.3f}")
print(f"sqrt(8t) at mu_t = 1000 m (fm): {compton_fm / 1000:.6f}")
print(f"1/alpha MS-bar at 1000 m: {4 * pi / e_ms:.6f}")
print(f"1/alpha MS-bar with c correction: {4 * pi / with_c:.6f}")
print(f"relative gap flow vs MS-bar, no c: {gap_plain:.4e}")
print(f"relative gap flow vs MS-bar, with c: {gap_with_c:.4e}")
print(f"log10(Landau momentum / m): {landau_log10:.2f}")
print("success")
```

It prints:

```
3/(128 pi^2) (dimensionless): 0.00237472
same from radial quadrature: 0.00237472
heat kernel <r^2>/t (dimensionless): 8.000000
4^4 lattice, t=0.3 a^2, <E>/e^2 from links (a^-4): 0.04228974
same from three modes per momentum (a^-4): 0.04228974
400^4 lattice / continuum at t=1 a^2: 1.159784
400^4 lattice / continuum at t=4 a^2: 1.032824
400^4 lattice / continuum at t=16 a^2: 1.007899
P at p=3m, D=4, direct loop: 0.00854004
P at p=3m, D=4, formula: 0.00854004
Pi at p=3m, D=3, direct loop (1/m): 0.03216689
Pi at p=3m, D=3, formula (1/m): 0.03216689
constant c: 0.142412
dim. reg. bracket, t=0.4, mu=1.3: -1.545473
c - ln(8 t mu^2), same t and mu: -1.545467
scale absorbing c, mu*sqrt(8t): 1.07380
mu-spread ratio, e^2=0.1 over e^2=0.05: 8.0100
inverse fine-structure constant: 137.035999
e^2: 0.09170124
e^2/(12 pi^2): 7.742732e-04
3 e^2/(128 pi^2), on-shell e: 2.17764325e-04
columns: mu_t/m, 12pi^2<P>, slope per ln mu_t^2, t^2<E>, 1/alpha_flow
    0.01     0.000160   0.000160 2.17764352e-04 137.035982
    0.10     0.015799   0.015606 2.17766989e-04 137.034323
    1.00     0.857582   0.536646 2.17909037e-04 136.944994
   10.00     4.761889   0.986163 2.18570275e-04 136.530696
  100.00     9.352902   0.999850 2.19352898e-04 136.043572
 1000.00    13.957924   0.999998 2.20143556e-04 135.554964
electron mass (MeV): 0.510999
mu_t = 1000 m (MeV): 510.999
sqrt(8t) at mu_t = 1000 m (fm): 0.386159
1/alpha MS-bar at 1000 m: 135.570128
1/alpha MS-bar with c correction: 135.555019
relative gap flow vs MS-bar, no c: 1.1187e-04
relative gap flow vs MS-bar, with c: 4.0853e-07
log10(Landau momentum / m): 280.81
success
```
